**Phonon-assisted absorption and gain: a test of the crossing at the quasi-Fermi splitting**

The program tests the result that, in every phonon-assisted channel, stimulated emission divided by absorption equals $e^{(D-\hbar\omega)/kT}$. Here $D=\mu_c-\mu_v$ is the quasi-Fermi splitting, $\hbar\omega$ the photon energy and $T$ the common temperature of carriers and phonons. Exact diagonalization of a small electron–photon–phonon model is asserted to agree with the magnitude of the second-order amplitude, for an empty and for a filled intermediate state, and with the thermal phonon factors, for an empty one. Integration over parabolic bands and root finding then assert the ratio and the crossing for four one-phonon channels and one two-phonon channel, with constant and with energy-dependent matrix elements. Further assertions cover the shift that appears when the phonon factors are dropped, the shift caused by hot phonons, the condition for a channel to show gain, and a narrowed gap. For rough silicon parameters and $D=1.20$ eV, the output shows all five crossings at 1.200000 eV. It also shows a peak interband gain of about 10 cm⁻¹ against an estimated free-carrier loss of about 260 cm⁻¹, so the modelled silicon has no net amplification at that peak.

## Numerical verification

```python
"""
Result under test: in an indirect semiconductor with quasi-Fermi levels mu_c, mu_v
(splitting D = mu_c - mu_v) and phonons at the carrier temperature T, every
phonon-assisted channel obeys
    stimulated emission / absorption = exp((D - photon energy)/kT),
so each channel that is open at photon energy D changes sign exactly there.
A channel is a list of (phonon energy, s): s=+1 if the phonon is emitted when
the photon is absorbed, s=-1 if it is absorbed. Energies in eV, valence top = 0.
Material parameters are rough values for silicon; the hole mass of 0.8 is low
for 300 K, where about 1.15 is more suitable.
"""
import numpy as np
import mpmath
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e
T = 300.0
KT = KB * T
GAP = 1.12
TA, TO = 0.018, 0.058
CHANNELS = {"TA absorbed": [(TA, -1)], "TA emitted": [(TA, 1)],
            "TO absorbed": [(TO, -1)], "TO emitted": [(TO, 1)]}
COUPLING = {"TA": 0.1, "TO": 1.0}       # rough relative strengths
MASS_E, MASS_H = 1.1, 0.8               # density-of-states masses, all valleys
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


# ---------- 1. amplitude and phonon factors from exact diagonalization ----------
def exact_coupling(n, s, e_mid, electrons, g=1e-3, w=1.0, wp=0.137):
    """Effective coupling |v,1 photon,n phonons> <-> |c,0,n+s>, and the
    second-order formula without its phonon factor. Orbitals: v, m, c."""
    levels = np.array([0.0, e_mid, w - s * wp])
    a_opt = g * np.array([[0, .8, 0], [.8, 0, .5], [0, .5, 0]])
    b_vib = g * np.array([[0, .3, 0], [.3, 0, .9], [0, .9, 0]])
    low, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
    ann = [np.kron(np.kron(low, one), one), np.kron(np.kron(sign, low), one),
           np.kron(np.kron(sign, sign), low)]
    sector = [i for i in range(8) if bin(i).count("1") == electrons]

    def many_body(h):
        full = sum(h[i, j] * ann[i].T @ ann[j] for i in range(3) for j in range(3))
        return full[np.ix_(sector, sector)]

    d_phot, d_phon = 4, n + 5
    low_phot = np.diag(np.sqrt(np.arange(1, d_phot)), 1)
    low_phon = np.diag(np.sqrt(np.arange(1, d_phon)), 1)

    def kron3(x, y, z):
        return np.kron(np.kron(x, y), z)

    i_el, i_phot, i_phon = np.eye(len(sector)), np.eye(d_phot), np.eye(d_phon)
    ham = (kron3(many_body(np.diag(levels)), i_phot, i_phon)
           + w * kron3(i_el, low_phot.T @ low_phot, i_phon)
           + wp * kron3(i_el, i_phot, low_phon.T @ low_phon)
           + kron3(many_body(a_opt), low_phot + low_phot.T, i_phon)
           + kron3(many_body(b_vib), i_phot, low_phon + low_phon.T))
    start, end = (4, 1) if electrons == 1 else (6, 3)
    p = [(sector.index(start) * d_phot + 1) * d_phon + n,
         (sector.index(end) * d_phot + 0) * d_phon + n + s]
    val, vec = np.linalg.eigh(ham)
    top = np.argsort(np.sum(vec[p] ** 2, axis=0))[-2:]
    u, _, vh = np.linalg.svd(vec[np.ix_(p, top)])
    rot = u @ vh
    h_eff = rot @ np.diag(val[top]) @ rot.T
    formula = (a_opt[2, 1] * b_vib[1, 0] / (-s * wp - e_mid)
               + b_vib[2, 1] * a_opt[1, 0] / (w - e_mid))
    return abs(h_eff[0, 1]), abs(formula)


worst = 0.0
for e_mid in (1.61, -0.47):
    for electrons in (1, 2):            # intermediate state empty / filled
        for n, s in ((0, 1), (3, 1), (1, -1), (3, -1)):
            exact, formula = exact_coupling(n, s, e_mid, electrons)
            factor = np.sqrt(n + 1) if s == 1 else np.sqrt(n)
            worst = max(worst, abs(exact / (factor * formula) - 1))
assert worst < 1e-3                     # fourth-order terms are of relative size 1e-5


def bose(energy, temp=T):
    return 1 / np.expm1(energy / (KB * temp))


# thermal averages of the diagonalized squared couplings must give N+1 and N
prob = np.exp(-TO / KT * np.arange(9))
prob /= prob.sum()
up = np.array([exact_coupling(n, 1, 1.61, 1)[0] ** 2 for n in range(9)])
unit = exact_coupling(0, 1, 1.61, 1)[1] ** 2
avg_emit = np.sum(prob * up) / unit
avg_absorb = np.sum(prob[1:] * up[:-1]) / unit
assert abs(avg_emit / (bose(TO) + 1) - 1) < 1e-3
assert abs(avg_absorb / bose(TO) - 1) < 1e-3


# ---------- 2. band sums by quadrature ----------
def threshold(channel, gap=GAP):
    return gap + sum(s * e for e, s in channel)


def rates(photon, channel, mu_c, mu_v, gap=GAP, t_phonon=T, blind=False, weight=None):
    """Absorption and stimulated emission, in eV^2, for parabolic bands.
    blind=True leaves out the phonon factors; weight is a squared matrix element."""
    excess = photon - threshold(channel, gap)
    if excess <= 0:
        return 0.0, 0.0
    theta = (NODES + 1) * np.pi / 4
    x = excess * np.sin(theta) ** 2
    y = excess * np.cos(theta) ** 2
    measure = WEIGHTS * np.pi / 4 * 2 * x * y
    if weight is not None:
        measure = measure * weight(x, y)
    arg_c, arg_v = (gap + x - mu_c) / KT, (-y - mu_v) / KT
    absorb = np.sum(measure * expit(-arg_v) * expit(arg_c))
    emit = np.sum(measure * expit(-arg_c) * expit(arg_v))
    if not blind:
        for e, s in channel:
            n = bose(e, t_phonon)
            absorb *= n + (1 + s) / 2
            emit *= n + (1 - s) / 2
    return absorb, emit


def net(photon, channel, mu_c, mu_v, **kw):
    absorb, emit = rates(photon, channel, mu_c, mu_v, **kw)
    return absorb - emit


def crossing(channel, mu_c, mu_v, gap=GAP, **kw):
    low = threshold(channel, gap)
    return brentq(lambda h: net(h, channel, mu_c, mu_v, gap=gap, **kw)
                  / (h - low) ** 2, low + 1e-6, low + 0.5, xtol=1e-13)


def fermi_half(eta):
    t_max = np.sqrt(max(eta, 0) + 40)
    t = (NODES + 1) * t_max / 2
    return np.sum(WEIGHTS * t_max / 2 * 2 * t ** 2 * expit(eta - t ** 2))


reference = -mpmath.gamma(1.5) * mpmath.polylog(1.5, -mpmath.exp(2))
assert abs(fermi_half(2.0) / float(mpmath.re(reference)) - 1) < 1e-8


def density(mass, eta):
    """Carriers per cm^3."""
    n_eff = 2 * (mass * const.m_e * const.k * T / (2 * np.pi * const.hbar ** 2)) ** 1.5
    return n_eff * 2 / np.sqrt(np.pi) * fermi_half(eta) * 1e-6


def neutral_levels(split, gap=GAP):
    """Quasi-Fermi levels with equal electron and hole densities."""
    mu_c = brentq(lambda m: density(MASS_E, (m - gap) / KT)
                  - density(MASS_H, (split - m) / KT), gap - 0.8, gap + 0.8)
    return mu_c, mu_c - split, density(MASS_E, (mu_c - gap) / KT)


SPLIT = 1.20
mu_c, mu_v, n_pair = neutral_levels(SPLIT)
two_phonon = [(TO, 1), (TA, -1)]
uneven = lambda x, y: 1 + 40 * x + 900 * y ** 2
for channel in list(CHANNELS.values()) + [two_phonon]:
    for weight in (None, uneven):
        for photon in (1.19, 1.21, 1.30):
            absorb, emit = rates(photon, channel, mu_c, mu_v, weight=weight)
            assert abs(emit / absorb / np.exp((SPLIT - photon) / KT) - 1) < 1e-9
        assert abs(crossing(channel, mu_c, mu_v, weight=weight) - SPLIT) < 1e-9
    assert net(1.19, channel, mu_c, mu_v) < 0 < net(1.21, channel, mu_c, mu_v)

T_HOT = 330.0
cross, cross_blind, cross_hot = {}, {}, {}
for name, channel in CHANNELS.items():
    (e, s), = channel
    cross[name] = crossing(channel, mu_c, mu_v)
    cross_blind[name] = crossing(channel, mu_c, mu_v, blind=True)
    cross_hot[name] = crossing(channel, mu_c, mu_v, t_phonon=T_HOT)
    assert abs(cross_blind[name] - (SPLIT + s * e)) < 1e-9
    assert abs(cross_hot[name] - (SPLIT + s * e * (1 - T / T_HOT))) < 1e-9

# ---------- 3. absolute scale and gain ----------
CAL_PHOTON, CAL_ALPHA = 1.20, 30.0      # rough unpumped silicon absorption, cm^-1
unpumped = 0.0
for name, channel in CHANNELS.items():
    value = net(CAL_PHOTON, channel, GAP / 2, GAP / 2)
    (e, s), = channel
    law = np.pi / 8 * (CAL_PHOTON - threshold(channel)) ** 2 * (bose(e) + (1 + s) / 2)
    assert abs(value / law - 1) < 1e-6  # square law of an empty and a full band
    unpumped += COUPLING[name[:2]] * value
SCALE = CAL_ALPHA / unpumped


def alpha(photon, name, m_c, m_v):
    return SCALE * COUPLING[name[:2]] * net(photon, CHANNELS[name], m_c, m_v)


def peak_gain(m_c, m_v, split):
    grid = np.linspace(GAP - TO, split, 600)
    total = np.array([sum(alpha(h, c, m_c, m_v) for c in CHANNELS) for h in grid])
    return grid[np.argmin(total)], -total.min()


peak_photon, peak = peak_gain(mu_c, mu_v, SPLIT)

# a splitting below the gap: only channels with threshold below it may show gain
SPLIT_LOW = 1.09
low_c, low_v, n_low = neutral_levels(SPLIT_LOW)
gain_channels = []
for name, channel in CHANNELS.items():
    grid = threshold(channel) + np.linspace(1e-5, 0.3, 3000)
    has_gain = min(net(h, channel, low_c, low_v) for h in grid) < 0
    assert has_gain == (threshold(channel) < SPLIT_LOW)
    if has_gain:
        gain_channels.append(name)
peak_low_photon, peak_low = peak_gain(low_c, low_v, SPLIT_LOW)

# ---------- 4. size of neglected effects ----------
EPS_R, INDEX = 11.7, 3.5
MOB_E, MOB_H, COND_E, COND_H = 100.0, 50.0, 0.26, 0.37   # rough, dense plasma


def drude_loss(photon, n_cm3):
    """Free-carrier absorption in cm^-1 for equal densities."""
    omega = photon * const.e / const.hbar
    sigma = sum(n_cm3 * 1e6 * const.e ** 3 / ((m * const.m_e * omega) ** 2 * mob * 1e-4)
                for m, mob in ((COND_E, MOB_E), (COND_H, MOB_H)))
    return sigma / (INDEX * const.epsilon_0 * const.c) / 100


loss = drude_loss(peak_photon, n_pair)
loss_low = drude_loss(peak_low_photon, n_low)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R) * 1e9     # eV nm
k_e, k_h = [(3 * np.pi ** 2 * n_pair * 1e-21 / bands) ** (1 / 3) for bands in (6, 2)]
narrowing = coulomb * (k_e + k_h) / np.pi
gap_new = GAP - narrowing
new_c, new_v, n_new = neutral_levels(SPLIT, gap_new)
cross_new = [crossing(ch, new_c, new_v, gap=gap_new) for ch in CHANNELS.values()]
assert max(abs(c - SPLIT) for c in cross_new) < 1e-9
AUGER, HEAT_CAP = 4e-31, 1.7            # rough: cm^6/s, J/(cm^3 K)
auger_ns = 1e9 / (AUGER * n_pair ** 2)
heating = n_pair * SPLIT * const.e / HEAT_CAP

# ---------- output ----------
print(f"Diagonalization vs second-order formula, worst rel. error: {worst:.1e}")
print(f"Averaged TO factors from diagonalization: {avg_emit:.4f}, {avg_absorb:.4f}")
print(f"Inputs: T = {T:.0f} K, kT = {KT*1e3:.2f} meV, gap = {GAP:.2f} eV")
print(f"Phonons: TA {TA*1e3:.0f} meV, TO {TO*1e3:.0f} meV; "
      f"N_TA = {bose(TA):.4f}, N_TO = {bose(TO):.4f}")
print(f"DOS masses (m_e): electrons {MASS_E}, holes {MASS_H}; "
      f"relative coupling TA:TO = {COUPLING['TA']}:{COUPLING['TO']}")
print(f"Splitting D = {SPLIT:.2f} eV = {const.h*const.c/const.e/SPLIT*1e9:.0f} nm")
print(f"mu_c - E_c = {(mu_c-GAP)*1e3:.1f} meV, E_v - mu_v = {-mu_v*1e3:.1f} meV")
print(f"Pair density n = p = {n_pair:.2e} cm^-3")
print(f"Channel: threshold | crossing | without phonon factors | "
      f"phonons at {T_HOT:.0f} K (eV)")
for name, channel in CHANNELS.items():
    print(f"  {name}: {threshold(channel):.3f} | {cross[name]:.6f} | "
          f"{cross_blind[name]:.4f} | {cross_hot[name]:.4f}")
print(f"Two-phonon channel (TO emitted, TA absorbed): threshold "
      f"{threshold(two_phonon):.3f} eV, crossing {crossing(two_phonon, mu_c, mu_v):.6f} eV")
print("At photon energy D: pair energy | phonon ratio | occupation ratio | product")
for name in ("TO absorbed", "TO emitted"):
    (e, s), = CHANNELS[name]
    pair = SPLIT - s * e
    phonon_ratio = (bose(e) + (1 - s) / 2) / (bose(e) + (1 + s) / 2)
    e_c = GAP + 0.3 * (pair - GAP)      # one pair of states, chosen off centre
    f_c, f_v = expit(-(e_c - mu_c) / KT), expit(-(e_c - pair - mu_v) / KT)
    occ = f_c * (1 - f_v) / (f_v * (1 - f_c))
    assert abs(phonon_ratio * occ - 1) < 1e-9
    print(f"  {name}: {pair:.3f} eV | {phonon_ratio:.4f} | {occ:.4f} | "
          f"{phonon_ratio*occ:.6f}")
print(f"Scale: unpumped absorption {CAL_ALPHA:.0f} cm^-1 at {CAL_PHOTON:.2f} eV (rough)")
print("Net absorption (cm^-1) at 1.19 | 1.20 | 1.21 eV")
for name in CHANNELS:
    a, b, c = [alpha(h, name, mu_c, mu_v) for h in (1.19, 1.20, 1.21)]
    print(f"  {name}: {a:.4f} | {abs(b):.4f} | {c:.4f}")
print(f"Emission/absorption at 1.19 and 1.21 eV: "
      + ", ".join(f"{np.divide(*rates(h, CHANNELS['TO emitted'], mu_c, mu_v)[::-1]):.4f}"
                  for h in (1.19, 1.21)))
print(f"Peak interband gain: {peak:.2f} cm^-1 at {peak_photon:.3f} eV")
print(f"Second case D = {SPLIT_LOW:.2f} eV: n = p = {n_low:.2e} cm^-3")
print(f"  channels with gain: {', '.join(gain_channels)}; "
      f"peak {peak_low:.3f} cm^-1 at {peak_low_photon:.3f} eV")
print(f"  Drude free-carrier loss there: {loss_low:.0f} cm^-1")
print("Neglected effects for D = 1.20 eV:")
print(f"  Drude inputs: mobilities {MOB_E:.0f}, {MOB_H:.0f} cm2/Vs; "
      f"masses {COND_E}, {COND_H} m_e; index {INDEX}")
print(f"  Drude free-carrier loss at peak gain: {loss:.0f} cm^-1, "
      f"{loss/peak:.0f} times the gain")
print(f"  Exchange gap narrowing (T = 0, at Fermi wave vectors, permittivity {EPS_R}): "
      f"{narrowing*1e3:.0f} meV")
print(f"  Crossing with narrowed gap, same D: {cross_new[0]:.6f} eV; "
      f"density {n_new:.2e} cm^-3")
print(f"  Hot-phonon shift, TO at {T_HOT:.0f} K: "
      f"{(cross_hot['TO emitted']-SPLIT)*1e3:.2f} meV (emitted), "
      f"{(cross_hot['TO absorbed']-SPLIT)*1e3:.2f} meV (absorbed)")
print(f"  Auger lifetime (coefficient {AUGER:.0e} cm^6/s): {auger_ns:.2f} ns")
print(f"  Heating if all pairs recombine ({HEAT_CAP} J/cm3K): {heating:.1f} K")
print("PASS")
```

Output:

```
Diagonalization vs second-order formula, worst rel. error: 3.9e-05
Averaged TO factors from diagonalization: 1.1187, 0.1187
Inputs: T = 300 K, kT = 25.85 meV, gap = 1.12 eV
Phonons: TA 18 meV, TO 58 meV; N_TA = 0.9938, N_TO = 0.1187
DOS masses (m_e): electrons 1.1, holes 0.8; relative coupling TA:TO = 0.1:1.0
Splitting D = 1.20 eV = 1033 nm
mu_c - E_c = 29.3 meV, E_v - mu_v = 50.7 meV
Pair density n = p = 4.97e+19 cm^-3
Channel: threshold | crossing | without phonon factors | phonons at 330 K (eV)
  TA absorbed: 1.102 | 1.200000 | 1.1820 | 1.1984
  TA emitted: 1.138 | 1.200000 | 1.2180 | 1.2016
  TO absorbed: 1.062 | 1.200000 | 1.1420 | 1.1947
  TO emitted: 1.178 | 1.200000 | 1.2580 | 1.2053
Two-phonon channel (TO emitted, TA absorbed): threshold 1.160 eV, crossing 1.200000 eV
At photon energy D: pair energy | phonon ratio | occupation ratio | product
  TO absorbed: 1.258 eV | 9.4266 | 0.1061 | 1.000000
  TO emitted: 1.142 eV | 0.1061 | 9.4266 | 1.000000
Scale: unpumped absorption 30 cm^-1 at 1.20 eV (rough)
Net absorption (cm^-1) at 1.19 | 1.20 | 1.21 eV
  TA absorbed: -0.5819 | 0.0000 | 0.7799
  TA emitted: -0.2089 | 0.0000 | 0.4069
  TO absorbed: -2.3804 | 0.0000 | 2.5495
  TO emitted: -0.0219 | 0.0000 | 0.1856
Emission/absorption at 1.19 and 1.21 eV: 1.4723, 0.6792
Peak interband gain: 9.88 cm^-1 at 1.144 eV
Second case D = 1.09 eV: n = p = 1.08e+19 cm^-3
  channels with gain: TO absorbed; peak 0.061 cm^-1 at 1.080 eV
  Drude free-carrier loss there: 63 cm^-1
Neglected effects for D = 1.20 eV:
  Drude inputs: mobilities 100, 50 cm2/Vs; masses 0.26, 0.37 m_e; index 3.5
  Drude free-carrier loss at peak gain: 258 cm^-1, 26 times the gain
  Exchange gap narrowing (T = 0, at Fermi wave vectors, permittivity 11.7): 60 meV
  Crossing with narrowed gap, same D: 1.200000 eV; density 8.89e+19 cm^-3
  Hot-phonon shift, TO at 330 K: 5.27 meV (emitted), -5.27 meV (absorbed)
  Auger lifetime (coefficient 4e-31 cm^6/s): 1.01 ns
  Heating if all pairs recombine (1.7 J/cm3K): 5.6 K
PASS
```
